# End-Site Green Function of a Semi-Infinite Chain by Decimation

## A chain that is slow to settle

Consider a line of identical orbitals $n=0,1,2,\dots$, starting at $n=0$ and never ending. They are orthonormal, each has energy $e_0$, and neighbours are joined by a real hopping $t$. Electrons do not repel one another in this model. We want the density of states on the end orbital,

$$\rho(E)=-\frac1\pi\,\mathrm{Im}\,G(z),\qquad G=\langle 0|(z-H)^{-1}|0\rangle,\qquad z=E+i\eta ,$$

with $\eta>0$. Densities are per eV, per orbital and per spin. Write $x=E-e_0$ and $w=z-e_0=x+i\eta$.

The obvious scheme is to build the chain one orbital at a time. Let $G_N$ be the end Green function of $N$ orbitals, and let $g_n=\langle n|(z-H)^{-1}|0\rangle$. The end orbital obeys $wg_0-tg_1=1$. The other $N-1$ orbitals form a chain driven only through its first member, with source $tg_0$, so $g_1=tG_{N-1}g_0$. Hence

$$G_N=\frac{1}{w-t^2G_{N-1}},\qquad G_1=\frac1w .$$

At the band centre, $w=i\eta$, this can be followed by eye. Put $G_N=-ig_N$, where $g_N$ now denotes a positive number:

$$g_N=\frac1{\eta+t^2g_{N-1}},\qquad g_1=\frac1\eta,\quad g_2=\frac{\eta}{\eta^2+t^2}\approx\frac{\eta}{t^2},\quad g_3\approx\frac1{2\eta}.$$

The result jumps between huge and tiny. An odd chain has a level at the centre and an even chain has none, so a short chain of either kind is a poor substitute for the infinite one. The limit $g$ satisfies $t^2g^2+\eta g-1=0$, whose positive root is

$$g=\frac{\sqrt{4t^2+\eta^2}-\eta}{2t^2}\approx\frac1{|t|}\left(1-\frac{\eta}{2|t|}\right).$$

Differentiating the recursion shows how a small deviation from this limit evolves: it is multiplied by $-t^2/(\eta+t^2g)^2=-t^2g^2\approx-(1-\eta/|t|)$. With $|t|=0.10$ eV and $\eta=1$ meV the factor is $-0.99$. About 100 more orbitals are needed to shrink the error by a factor $e$.

## What the scheme should converge to

For the half-line, the interior equations are $wg_n=t(g_{n-1}+g_{n+1})$. The trial form $g_n=A\lambda^n$ gives

$$\frac wt=\lambda+\frac1\lambda .$$

The two roots have product 1. Neither has modulus 1, since $\lambda=e^{i\varphi}$ would make $w=2t\cos\varphi$ real. Because $z$ lies off the real axis, the column $g_n$ must be square-summable, which selects $|\lambda|<1$. The end equation then reads $A(w-t\lambda)=1$. Since $w-t\lambda=t/\lambda$,

$$G=A=\frac{\lambda}{t}=\frac{w-\sqrt{w^2-4t^2}}{2t^2},$$

with the square root on the branch that gives $|\lambda|<1$.

An expansion in eigenstates gives $G=\sum_j|\psi_j(0)|^2/(z-E_j)$, or an integral of that form, so $\mathrm{Im}\,G<0$. This fixes the sign as $\eta\to0$. For $|x|<2|t|$ the root is imaginary, and

$$\rho_0(E)=\frac{\sqrt{4t^2-(E-e_0)^2}}{2\pi t^2}.$$

Outside the band $\lambda$ becomes real and the density vanishes. The second moment gives an independent check. Directly from the Hamiltonian, $\langle0|(H-e_0)^2|0\rangle=t^2$, the single hop out and back. With $x=2|t|\cos\theta$, the semi-ellipse gives

$$\frac2\pi\int_0^\pi\sin^2\theta\;4t^2\cos^2\theta\,d\theta=\frac{2t^2}{\pi}\int_0^\pi\sin^22\theta\,d\theta=t^2 .$$

## The cost of one orbital at a time

For a chain of $N$ orbitals, the column must vanish at the missing site $n=N$, so $g_n\propto\lambda^{n-N}-\lambda^{N-n}$. Extend this form to a fictitious site $n=-1$. The interior recurrence at $n=0$ then says $wg_0=t(g_{-1}+g_1)$, while the true end equation says $wg_0=1+tg_1$. Therefore $tg_{-1}=1$, and

$$G_N=\frac{g_0}{t\,g_{-1}}=\frac{\lambda^{-N}-\lambda^N}{t(\lambda^{-N-1}-\lambda^{N+1})}=\frac\lambda t\,\frac{1-\lambda^{2N}}{1-\lambda^{2N+2}} .$$

Subtracting from $G=\lambda/t$ gives the truncation error:

$$G-G_N=\frac\lambda t\,\frac{\lambda^{2N}(1-\lambda^2)}{1-\lambda^{2N+2}} .$$

The error falls as $|\lambda|^{2N}$. To find the rate, set $\lambda=e^{-\kappa+i\varphi}$. Then $w/t=2\cosh(\kappa-i\varphi)$, whose real and imaginary parts are

$$x=2t\cosh\kappa\cos\varphi,\qquad \eta=-2t\sinh\kappa\sin\varphi .$$

Inside the band and for small $\eta$, $\kappa$ is small, $x\approx2t\cos\varphi$, and

$$\kappa\approx\frac{\eta}{2|t||\sin\varphi|}\approx\frac{\eta}{\sqrt{4t^2-x^2}} .$$

At $x=0.06$ eV this is $0.001/\sqrt{0.04-0.0036}=0.00524$ per orbital. The relative error of $G_N$ is about $|1-\lambda^2|e^{-2\kappa N}$, with $|1-\lambda^2|\approx1.90$. A relative error of $10^{-10}$ therefore needs $N\approx\ln(1.90\times10^{10})/(2\times0.00524)\approx2260$. The recursion in fact took 2258 orbitals.

Raising $\eta$ would speed this up, but it changes the answer. Inside the band, to first order in $\eta$,

$$\sqrt{w^2-4t^2}\approx i\sqrt{4t^2-x^2}+\frac{x\eta}{\sqrt{4t^2-x^2}},$$

with the overall sign set by the branch. The correction is real, so it drops out of the density. The term $w$ itself contributes $i\eta$, and

$$\rho\approx\rho_0-\frac{\eta}{2\pi t^2}.$$

The broadening should be chosen for the resolution required, and the algorithm should make its cost tolerable.

## Making the length double

The factor $\lambda^{2N}$ shows the remedy: if each step doubled $N$, it would square the small factor. So instead of attaching one orbital, remove every second one from the infinite chain. What remains is again a half-line with uniform links, but its parameters depend on energy. Suppose that at some stage the equations for the survivors, renumbered consecutively, are

$$(z-\varepsilon_s)g_0=1+\alpha g_1,\qquad(z-\varepsilon)g_n=\alpha(g_{n-1}+g_{n+1})\quad(n\ge1).$$

Initially $\varepsilon_s=\varepsilon=e_0$ and $\alpha=t$. Solve for the odd members, for example $g_1=\alpha(g_0+g_2)/(z-\varepsilon)$, and define $s=\alpha^2/(z-\varepsilon)$. Substitution in the end equation gives

$$(z-\varepsilon_s-s)g_0=1+s\,g_2 .$$

An even interior member has an eliminated neighbour on each side:

$$(z-\varepsilon-2s)g_{2m}=s(g_{2m-2}+g_{2m+2}).$$

The form is unchanged, so the whole iteration is

$$s=\frac{\alpha^2}{z-\varepsilon},\qquad\varepsilon_s\leftarrow\varepsilon_s+s,\qquad\varepsilon\leftarrow\varepsilon+2s,\qquad\alpha\leftarrow s .$$

The old $\varepsilon$ must be used in $s$ before it is overwritten. The end energy receives one $s$ and the interior energy two; using the same update for both would lose the surface.

After $k$ steps the first two survivors are the original orbitals $0$ and $N=2^k$. The energy $\varepsilon_s$ contains the effect of orbitals $1$ to $N-1$. If the remaining link is dropped, $1/(z-\varepsilon_s)$ is therefore $G_N$ for a chain of $2^k$ orbitals. Likewise $1/(z-\varepsilon)$ belongs to the middle orbital of a chain with $N-1$ orbitals on either side, $2N-1$ in all. Being the Green function of a finite Hermitian chain at $\eta>0$, it is finite, so $z-\varepsilon$ never vanishes. Direct diagonalization of the corresponding chains, for $k=0$ to 7 at $x=-0.17$, $0.06$ and $0.23$ eV, reproduced both quantities to a relative $10^{-8}$.

## When to stop

The iteration can be solved. Let $r=(z-\varepsilon)/\alpha$. One step turns it into

$$r'=\frac{z-\varepsilon-2s}{s}=\frac{(z-\varepsilon)^2}{\alpha^2}-2=r^2-2 .$$

It starts from $r=\lambda+\lambda^{-1}$, and squaring and subtracting 2 doubles the exponents, so $r=\lambda^N+\lambda^{-N}$. Meanwhile $\alpha'=\alpha/r$. Because

$$(\lambda^{-N}-\lambda^N)(\lambda^{-N}+\lambda^N)=\lambda^{-2N}-\lambda^{2N},$$

the product $\alpha(\lambda^{-N}-\lambda^N)$ does not change from step to step. Its initial value gives

$$\alpha=t\,\frac{\lambda^{-1}-\lambda}{\lambda^{-N}-\lambda^N} .$$

The link is a usable stopping signal. Let $\Gamma$ be the Green function of the second survivor with orbital 0 removed. Keeping the link gives $1/G=z-\varepsilon_s-\alpha^2\Gamma$, while $1/G_N=z-\varepsilon_s$. Thus

$$G-G_N=\alpha^2\,\Gamma\,G\,G_N,\qquad |G-G_N|\le\frac{|\alpha|^2}{\eta^3},$$

because each of the three Green functions belongs to a Hermitian chain and has modulus at most $1/\eta$. The bound is pessimistic and ignores rounding, but it needs no knowledge of $\lambda$. It weakens quickly as $\eta$ falls: a link of $10^{-9}$ eV guarantees $10^{-9}$ per eV at $\eta=1$ meV, but only 1 per eV at $\eta=10^{-6}$ eV, where $|G|\approx10$ per eV.

With the criterion $|\alpha|<10^{-8}|t|$ at $x=0.06$ eV, the closed form requires $N>\ln(1.908\times10^8)/0.00524\approx3640$, where $1.908=|\lambda^{-1}-\lambda|$. The next power of two is $4096=2^{12}$, hence 12 steps. Some of the intermediate results are:

| Step | Orbitals | $\rho$ (1/eV) | Relative error of $G$ |
|---:|---:|---:|---:|
| 2 | 4 | 27.10 | 17 |
| 5 | 32 | 0.765 | 0.98 |
| 8 | 256 | 2.671 | 0.12 |
| 10 | 1024 | 3.0207 | $4.1\times10^{-5}$ |
| 11 | 2048 | 3.0206 | $9.0\times10^{-10}$ |

The early values are true densities of short chains, and so they are erratic. The levels follow from the zeros of $1-\lambda^{2N+2}$ that are not cancelled by the numerator: $x_j=2t\cos[j\pi/(N+1)]$, $j=1,\dots,N$. Four orbitals have a level at $0.0618$ eV, only 1.8 meV from the chosen energy, which produces the peak at step 2. The link need not fall at first either: it reaches 0.26 eV at step 5, above its initial 0.10 eV, because $|\lambda^{-N}-\lambda^N|$ can be small while $\kappa N$ is small. Once $\kappa N$ is large the error nearly squares: $(4.13\times10^{-5})^2/1.90\approx9.0\times10^{-10}$, as step 11 shows.

## Two limits that do not commute

It is tempting to set $\eta=0$ from the start. Inside the band, with $x=2t\cos\theta$, we then have $\lambda=e^{\pm i\theta}$ and

$$\alpha=t\,\frac{\sin\theta}{\sin N\theta},\qquad|\alpha|\ge|t\sin\theta| ,$$

unless a zero denominator stops the iteration first. The link never dies. All quantities are real, so the density is zero at each step. At $x=0.06$ eV the bound is 0.0954 eV, and the smallest link in 20 steps was 0.0955 eV. The half-line must be completed first, $k\to\infty$ at fixed $\eta$, and $\eta$ reduced afterwards.

This is cheap. Reducing $\eta$ from $10^{-3}$ to $10^{-6}$ eV requires a chain about $1000\approx2^{10}$ times longer, and the count rises from 12 to 22 steps. The density becomes 3.03647 per eV, against 3.03648 for the semi-ellipse. Rounding limits how far $\eta$ can be reduced at energies where a short chain has a level. At $x=0$ the first step gives $r=-2-\eta^2/t^2$, and $\eta$ is lost once $\eta^2/t^2$ nears the machine precision. In double precision the relative error of $G$ there is about $10^{-7}$ at $\eta=10^{-6}$ eV, $5\times10^{-4}$ at $10^{-8}$ eV and 0.2 at $10^{-9}$ eV, although the link still falls below the threshold. A similar loss occurs at $x=\sqrt2|t|$.

## Reading the band

At $\eta=1$ meV the comparison is:

| $x$ (eV) | End $\rho$ (1/eV) | Semi-ellipse (1/eV) | Steps |
|---:|---:|---:|---:|
| 0.00 | 3.167 | 3.183 | 12 |
| 0.10 | 2.741 | 2.757 | 12 |
| 0.20 | 0.209 | 0 | 8 |
| 0.25 | 0.011 | 0 | 5 |

The first two rows fall short by $\eta/(2\pi t^2)=0.016$ per eV, as derived above. This is the effect of broadening, not of unfinished iteration.

The edge needs a separate expansion. At $w=2|t|+i\eta$, $w^2-4t^2\approx4i|t|\eta$, whose root has imaginary part $\sqrt{2|t|\eta}$. Therefore

$$\rho_{\rm edge}\approx\frac{\sqrt{2|t|\eta}-\eta}{2\pi t^2}=0.225-0.016=0.209\ \text{per eV}.$$

The error here vanishes as $\sqrt\eta$, much more slowly than inside the band. The iteration is nevertheless shorter. Up to a sign, $\lambda=e^{-q}$ with $q^2\approx i\eta/|t|$, so $\kappa\approx\sqrt{\eta/(2|t|)}=0.071$, far above its mid-band value.

The same run supplies the interior orbital. From the solved flow, $z-\varepsilon=\alpha(\lambda^N+\lambda^{-N})\to t(\lambda^{-1}-\lambda)$, whose square is $w^2-4t^2$. As $\eta\to0$ its density is $1/(\pi\sqrt{4t^2-x^2})$: half the end value at the centre, but divergent at the edges, where the end density vanishes.

## Dangling bonds on silicon

The parameters are rough typical values for a line of dangling bonds along a dimer row of hydrogen-covered Si(100): spacing 0.38 nm, $|t|=0.10$ eV, and a level 0.35 eV above the valence edge. The band is 0.40 eV wide and lies inside the silicon gap, its bottom 0.15 eV above the valence edge. Leaving out repulsion is a serious omission. With an assumed on-site repulsion of 0.50 eV, a neutral six-site chain has a charge gap of 0.29 eV, against 0.09 eV without it; this cluster does not give the infinite-chain gap. Continuum screening puts the repulsion between charges on neighbouring sites near 0.6 eV, a crude estimate at such a distance: it even exceeds the assumed on-site value. The 0.29 eV gap omits it. Adding a neighbour repulsion of 0.59 eV on a neutral background changes the six-site ground state to one of alternating charge, with double occupancy rising from 0.07 to 0.48 per site, and the gap to 0.67 eV, so neither number is a prediction. For a neutral line the semi-ellipse is thus a one-electron reference, not a predicted spectrum. The rigid, uniform lattice is an assumption too: a distortion that shifts the site energies alternately by $\pm\Delta$ would open a gap $2\Delta$ in the infinite one-electron chain, and no value of $\Delta$ is estimated here. Other changes to the hopping also matter: an assumed second-neighbour hopping of $+0.01$ eV lowers the end density at $x=0.06$ eV by about 9%, and alternating the hopping between 0.09 and 0.11 eV opens a 0.04 eV gap. If the end bond is the weak one, a state in that gap has weight 0.33 on the end orbital. At 77 K the derivative of the Fermi function has a full width at half maximum of $3.5\,k_BT\approx0.023$ eV, so thermal smearing of a measured spectrum would far exceed the chosen $\eta$.

Randomly placed defects at a Si/SiO$_2$ interface are a different case. At a density of $10^{12}$ cm$^{-2}$ there is on average one defect per square of side 10 nm. A tunnelling estimate, decaying exponentially from 0.10 eV at 0.38 nm with mass $0.3\,m_e$ and a 0.35 eV barrier (a decay rate of 1.66 per nm), gives a hopping of order $10^{-8}$ eV over 10 nm (about $10^{-6}$ eV for mass $0.16\,m_e$ and $10^{-10}$ eV for $0.5\,m_e$), while one charge at that distance shifts a level by roughly 0.02 eV. Nearest neighbours among random points are closer, 5 nm apart on average; there the hopping estimate gives about $5\times10^{-5}$ eV, and the shift is about 0.04 eV with the mean permittivity of silicon and oxide, roughly 7.8. At these two distances a nearby charge can therefore detune two levels by far more than they are coupled. Random positions also include much closer pairs, for which this need not hold. With such irregular spacings and level shifts, a uniform chain does not describe the defects. The numerical output lists the remaining values; its shift at 10 nm uses the permittivity of a silicon surface in vacuum.

## Values computed for the example and the checks

```
site level above valence edge 0.35 eV; hopping -0.10 eV
broadening 0.0010 eV; spacing 0.384 nm
demonstration offset x 0.06 eV; relative link stop 1e-08
lambda -0.298428 +0.948954i; |lambda| 0.994772
decay per orbital 0.005241; length needed 3638 orbitals
steps, orbitals, end density (1/eV), relative error of G, |link| (eV)
 0     1 0.088395 1.66e+00 1.00e-01
 1     2 0.105626 1.55e+00 1.67e-01
 2     4 27.096366 1.73e+01 1.02e-01
 3     8 0.154759 9.92e-01 1.47e-01
 4    16 1.283338 1.91e+00 9.63e-02
 5    32 0.764798 9.76e-01 2.64e-01
 6    64 2.437547 1.01e+00 1.37e-01
 7   128 5.127993 6.68e-01 7.92e-02
 8   256 2.670848 1.22e-01 5.14e-02
 9   512 3.019920 8.86e-03 1.30e-02
10  1024 3.020724 4.13e-05 8.90e-04
11  2048 3.020613 9.01e-10 4.16e-06
12  4096 3.020613 below 1e-12 9.05e-11
for G error 1e-10: 12 doublings or 2258 single orbitals
eta=0: smallest link in 20 steps 0.095499 eV
eta=0: lower bound on link 0.095394 eV
x (eV), end density, semi-ellipse, interior density (1/eV), steps
-0.20 0.20945 0.00000 11.26799 8
-0.10 2.74079 2.75664 1.83770 12
+0.00 3.16722 3.18310 1.59153 12
+0.06 3.02061 3.03648 1.66837 12
+0.10 2.74079 2.75664 1.83770 12
+0.20 0.20945 0.00000 11.26799 8
+0.25 0.01061 0.00000 0.02357 5
at x=0.06 eV, eta=1e-6 eV: 3.036467 1/eV, 22 steps
semi-ellipse at x=0.06 eV: 3.036483 1/eV
band bottom above valence edge 0.15 eV
band top below conduction edge 0.55 eV (gap 1.1 eV)
full bandwidth 0.40 eV; on-site repulsion 0.50 eV
charge gap with repulsion: 4 sites 0.3358 eV, 6 sites 0.2908 eV
charge gap without repulsion: 6 sites 0.0890 eV
surface permittivity 6.35; neighbour repulsion 0.591 eV
second hopping 0.01 eV: band -0.18 to 0.22 eV from e0
end density at x=0.06 eV with second hopping 2.7617 1/eV
bond alternation 10%: gap 0.0401 eV, end weight 0.3306
temperature 77 K: thermal width 0.0234 eV
defect density 1e+12 cm^-2: spacing 10.0 nm
potential of a charge at that distance 0.0227 eV
tunnelling mass 0.3 m_e; decay rate 1.660 1/nm
estimated hopping at defect spacing 1.2e-08 eV
```
